\section*{When the sample leaks: the side-loss assumption in the two-membrane method}

Two suspended membranes are bridged by a silicon nanowire. One membrane is heated, both temperature rises are read, and two short relations return the thermal conductance of the bridge. This guide locates the assumption that no heat leaves the sides of the wire, removes it, and finds what the relations then return. Cover the text below each \textbf{Predict} prompt until you have an answer.

\subsection*{1. The relations and their premises}

All temperature rises are measured from the frame temperature $T_0$. The heating membrane rises by $\Delta T_h$ and the sensing membrane by $\Delta T_s$. The premises are:
\begin{itemize}
\item the state is steady, and each membrane has one temperature;
\item each membrane is tied to the frame by beams of total conductance $G_b$, the same for both membranes;
\item conductances do not depend on temperature, and neither beams nor membranes lose heat from their surfaces;
\item the heater dissipates $Q_h$ on the heating membrane, each of its two current-carrying beams dissipates $Q_L$ uniformly along its length, and the sensing side receives no electrical power.
\end{itemize}

\textbf{Predict.} How much of the Joule heat $2Q_L$ enters the balance of the heating membrane?

Let one current-carrying beam have conductance $G_1$, and let $s$ run from 0 at the frame to 1 at the membrane. Its temperature rise obeys $G_1\theta''=-Q_L$ with $\theta(0)=0$ and $\theta(1)=\Delta T_h$, so
\begin{equation}
\theta(s)=\Delta T_h\,s+\frac{Q_L}{2G_1}\,s(1-s),\qquad
-G_1\theta'(1)=\frac{Q_L}{2}-G_1\Delta T_h .
\end{equation}
The second expression is the heat flowing into the membrane. Each of the two beams contributes $Q_L/2$, which makes $Q_L$ in total. The conduction terms of all beams add up to $-G_b\Delta T_h$.

Let $q_h$ be the heat that leaves the heating membrane through the sample, and $q_s$ the heat that reaches the sensing membrane. The two balances are
\begin{equation}
Q_h+Q_L=G_b\Delta T_h+q_h,\qquad q_s=G_b\Delta T_s .
\label{eq:balance}
\end{equation}

\textbf{Predict.} What must be said about $q_h$ and $q_s$ before these two equations give $G_b$ from the readings?

Here the assumption enters: with no loss from the sides, $q_h=q_s=G_s(\Delta T_h-\Delta T_s)$. Inserting this in (\ref{eq:balance}) gives
\begin{equation}
G_b=\frac{Q_h+Q_L}{\Delta T_h+\Delta T_s},\qquad
G_s=G_b\,\frac{\Delta T_s}{\Delta T_h-\Delta T_s}.
\label{eq:relations}
\end{equation}
The equality $q_h=q_s$ is used twice: once to eliminate the sample from the first balance, and once to define a single conductance $G_s$.

\subsection*{2. A wire that loses heat}

Let the wire be a cylinder of diameter $d$, length $L$ and conductivity $\kappa$, with a uniform temperature over each cross-section. Its side gives off heat $h\theta$ per unit area to surroundings at $T_0$. With $u=x/L$ running from the heating to the sensing membrane, the heat balance of a slice is
\begin{equation}
\frac{d^2\theta}{du^2}=\beta^2\theta,\qquad
\beta^2=\frac{4hL^2}{\kappa d},\qquad
R_w=\frac{4L}{\pi\kappa d^2}.
\end{equation}
Here $R_w$ is the thermal resistance of the lossless wire, and the heat flow along the wire is $-\theta'(u)/R_w$. Contacts are left out until Section 4, so the ends of the wire sit at $\Delta T_h$ and $\Delta T_s$:
\begin{equation}
\theta(u)=\frac{\Delta T_h\sinh\beta(1-u)+\Delta T_s\sinh\beta u}{\sinh\beta}.
\end{equation}
Differentiating at the two ends, and writing $A=\cosh\beta$ and $B=R_w\sinh\beta/\beta$, gives
\begin{equation}
q_h=\frac{A\,\Delta T_h-\Delta T_s}{B},\qquad
q_s=\frac{\Delta T_h-A\,\Delta T_s}{B}.
\label{eq:flows}
\end{equation}

\textbf{Predict.} The heat lost on the way is $q_h-q_s$. On which combination of the two temperature rises does it depend?

Subtraction gives
\begin{equation}
q_h-q_s=\frac{A-1}{B}\,(\Delta T_h+\Delta T_s).
\label{eq:loss}
\end{equation}
The loss depends on the sum of the rises, which is also the denominator of the first relation in (\ref{eq:relations}).

\subsection*{3. What the relations return}

Suppose the readings from the leaking wire are put into (\ref{eq:relations}) unchanged. Call the results $\hat G_b$ and $\hat G_s$. Adding the balances (\ref{eq:balance}) gives $Q_h+Q_L=G_b(\Delta T_h+\Delta T_s)+(q_h-q_s)$, and with (\ref{eq:loss})
\begin{equation}
\hat G_b=G_b+\frac{A-1}{B}.
\label{eq:gbhat}
\end{equation}
For small $\beta$ the added term is $\beta^2/(2R_w)=\pi dLh/2$. This is half of the side-loss conductance $\pi dLh$ of the whole wire. The first relation therefore counts half the wire's surface as part of each membrane's link to the frame.

\textbf{Predict.} $\hat G_b$ is too large. Does that make $\hat G_s$ too large as well?

Multiply (\ref{eq:gbhat}) by $\Delta T_s$ and use $G_b\Delta T_s=q_s$ with (\ref{eq:flows}):
\begin{equation}
\hat G_b\,\Delta T_s
=\frac{\Delta T_h-A\Delta T_s}{B}+\frac{(A-1)\Delta T_s}{B}
=\frac{\Delta T_h-\Delta T_s}{B}.
\end{equation}
Division by $\Delta T_h-\Delta T_s$ leaves
\begin{equation}
\hat G_s=\frac1B=\frac{1}{R_w}\,\frac{\beta}{\sinh\beta}
=\frac{1}{R_w}\left(1-\frac{\beta^2}{6}+O(\beta^4)\right).
\label{eq:main}
\end{equation}
The result is too small, and neither the beams nor the temperature rises appear in it. The first correction is $-\beta^2/6$, whatever the ratio $\Delta T_s/\Delta T_h$.

The factor can be checked in the limit $\Delta T_s/\Delta T_h\to0$. There $q_h=A\Delta T_h/B$ exceeds the lossless flow by the fraction $\beta^2/3$, and $q_s=\Delta T_h/B$ falls short of it by $\beta^2/6$, both to order $\beta^2$. The loss is the sum of these fractions, $\beta^2/2$. Taking the whole loss as the error of $\hat G_s$ would overstate that error by a factor of 3.

\subsection*{4. Contacts at both ends}

In the lossless relations, $1/G_s$ is the total resistance between the membranes, contacts included. Let each end of the wire have a contact resistance $R_c$ that loses no heat.

\textbf{Predict.} Does the side loss still correct the wire's part $R_w$ alone?

Solving (\ref{eq:flows}) for the quantities on the heating side gives a transfer matrix:
\begin{equation}
\left(\begin{array}{c}\Delta T_h\\ q_h\end{array}\right)
=\left(\begin{array}{cc}A&B\\ C&A\end{array}\right)
\left(\begin{array}{c}\Delta T_s\\ q_s\end{array}\right),\qquad
C=\frac{A^2-1}{B}=\frac{\beta\sinh\beta}{R_w}.
\end{equation}
A contact has the matrix with rows $(1,R_c)$ and $(0,1)$. Multiplying the wire's matrix by it on both sides gives a matrix with two equal diagonal elements $A'$, determinant 1 and upper right element $B'$:
\begin{equation}
A'=A+R_cC,\qquad B'=B+2AR_c+CR_c^2 .
\end{equation}
Equal diagonal elements and unit determinant bring back the form (\ref{eq:flows}) with $A'$ and $B'$ in place of $A$ and $B$. The steps of Section 3 then apply unchanged, and $\hat G_s=1/B'$. Expansion to order $\beta^2$ gives
\begin{equation}
\frac{1}{\hat G_s}=R_w+2R_c+\beta^2\left(\frac{R_w}{6}+R_c+\frac{R_c^2}{R_w}\right)+O(\beta^4).
\end{equation}
With $r=R_c/R_w$ and the lossless value $G_s=1/(R_w+2R_c)$, this reads
\begin{equation}
\hat G_s=G_s(1-\varepsilon),\qquad
\varepsilon=\beta^2\,\frac{\frac16+r+r^2}{1+2r}
\label{eq:eps}
\end{equation}
to the same order. So the answer to the prompt is no: the contact terms are corrected too. Subtracting $\beta^2/6$ from $\varepsilon$ leaves $\beta^2(\frac23r+r^2)/(1+2r)$, which is positive, so contacts raise the relative correction.

\subsection*{5. The size for a silicon nanowire}

Take a nanowire of diameter 50 nm at 300 K in vacuum, so that its sides lose heat by radiation alone. The exchange is modelled by the Stefan--Boltzmann law with an emissivity $e$. To first order in $\theta/T_0$,
\begin{equation}
e\,\sigma\left[(T_0+\theta)^4-T_0^4\right]=4e\,\sigma T_0^3\,\theta,
\qquad h=4e\,\sigma T_0^3 .
\end{equation}
The remaining parameters are assumed, and the results below belong to this model: emissivity 1, length 5000 nm, wire conductivity 25 W/(m\,K), and contact resistance 5 K/$\mu$W at each end.

\textbf{Predict.} Is the correction nearer to a hundredth or to a ten-thousandth?

The loss coefficient is $h=$ 6.12 W/(m$^2$\,K), and the wire resistance is $R_w=$ 102 K/$\mu$W. The correction follows in two steps:
\begin{itemize}
\item without contacts, $\beta^2/6$ is 81.7 parts per million;
\item with contacts, $\varepsilon$ is 97.3 parts per million.
\end{itemize}
The second figure is nearer to a ten-thousandth. It lowers the returned conductance, whose lossless value is 8.94 nW/K, by 0.870 pW/K.

Can the readings show this shift? Let the noise-equivalent temperature NET be the uncertainty of $\Delta T_s$, with the powers and $\Delta T_h$ free of noise. Combining the two relations into $G_s=(Q_h+Q_L)\Delta T_s/(\Delta T_h^2-\Delta T_s^2)$ and differentiating with respect to $\Delta T_s$ gives
\begin{equation}
\delta G_s=G_b\,\mathrm{NET}\,
\frac{\Delta T_h^2+\Delta T_s^2}{(\Delta T_h+\Delta T_s)(\Delta T_h-\Delta T_s)^2}.
\end{equation}
For $\Delta T_s\ll\Delta T_h$ this reduces to $G_b\,\mathrm{NET}/(\Delta T_h-\Delta T_s)$.

Assume further $G_b=$ 100 nW/K, $Q_h=$ 1000 nW, $Q_L=$ 100 nW and $\mathrm{NET}=$ 1 mK. The balances with $A'$ and $B'$ give $\Delta T_h=$ 10.2 K and $\Delta T_s=$ 0.834 K, and the resolution is $\delta G_s=$ 10.9 pW/K. The side-loss shift is less than a tenth of this, so a single reading in this model does not resolve it.

\subsection*{6. Check yourself}

\textbf{Predict.} Keep the diameter, the conductivity and $h$, and leave out the contacts. At what length does the first correction reach one hundredth?

Since $\beta^2$ grows as $L^2$, setting $\beta^2/6=1/100$ gives
\begin{equation}
L=\sqrt{\frac{6}{100}\,\frac{\kappa d}{4h}},
\end{equation}
which is 55.3 $\mu$m for the model wire. At fixed length, doubling $h$ doubles the correction, and so does halving $d$ at fixed $\kappa$. To undo the correction to first order, multiply the returned $\hat G_s$ by $1+\varepsilon$.